# Computing and inverting multiphonon incoherent scattering spectra of harmonic crystals: a numerical check

```python
# Incoherent multiphonon expansion of a harmonic crystal and its inversion.
# g(E): normalised (projected) phonon density of states, ER = hbar^2 Q^2 / 2M,
# P(E) = ER g(|E|) / [E (1 - exp(-E/kT))],  p(t) = int P exp(iEt) dE,  2W = p(0).
# Claims: I(t) = exp(p(t) - 2W);  S(E) = exp(-2W) sum_n P^{*n}/n!  (Poisson weights
# in 2W; net phonon number Skellam at T > 0);  g follows from the unwrapped ln I(t);
# noise grows by about exp(2W);  iterative stripping is stable only for 2W < ln 2.
# Units: meV, Angstrom, K, time in hbar/meV; the two-oscillator test has hbar = M = 1.
import numpy as np
from math import factorial
from scipy import constants as C
from scipy.integrate import quad
from scipy.special import iv, gammainc

def out(label, value, unit="", fmt=".6g"):
    print(f"{label} = {value:{fmt}} {unit}".rstrip())

# ---------- exact diagonalisation of two coupled oscillators, probe kicks atom 1
nb, big, w0, Qo, beta_o = 30, 80, 1.25, 1.5, 2.0
K = np.array([[1.3, -0.4], [-0.4, 1.9]])
a = np.diag(np.sqrt(np.arange(1.0, big)), 1)
xb, bb = (a + a.T) / np.sqrt(2 * w0), a.T - a
cut = lambda m: m[:nb, :nb]
x, b, x2, p2, one = cut(xb), cut(bb), cut(xb @ xb), cut(-0.5 * w0 * bb @ bb), np.eye(nb)
def quad_form(A, B):  # operator (p.A.p + x.B.x)/2
    return 0.5 * (A[0, 0] * np.kron(p2, one) + A[1, 1] * np.kron(one, p2)
                  - A[0, 1] * w0 * np.kron(b, b) + B[0, 0] * np.kron(x2, one)
                  + B[1, 1] * np.kron(one, x2) + 2 * B[0, 1] * np.kron(x, x))
En, U = np.linalg.eigh(quad_form(np.eye(2), K))
k2, ev = np.linalg.eigh(K)
om, wt = np.sqrt(k2), ev[0] ** 2
Nop = quad_form(ev @ np.diag(1 / om) @ ev.T, ev @ np.diag(om) @ ev.T)
Nexp = np.einsum("ij,ij->j", U, Nop @ U) - 1
assert np.max(np.abs(Nexp[:50] - np.round(Nexp[:50]))) < 1e-6
Nint = np.round(Nexp).astype(int)
xv, xU = np.linalg.eigh(xb)
V2 = np.abs(U.T @ np.kron(cut((xU * np.exp(1j * Qo * xv)) @ xU.T), one) @ U) ** 2
pop = np.exp(-beta_o * (En - En[0])); pop /= pop.sum()
Wfi = V2 * pop[None, :]
ERo, nocc = Qo ** 2 / 2, 1 / np.expm1(beta_o * om)
lam_p, lam_m = ERo * np.sum(wt * (nocc + 1) / om), ERo * np.sum(wt * nocc / om)
err_I = 0.0
for t in (0.0, 0.4, 1.3, 2.9, 7.7):
    exact = np.exp(1j * En * t) @ Wfi @ np.exp(-1j * En * t)
    pt = ERo * np.sum(wt / om * ((nocc + 1) * np.exp(1j * om * t) + nocc * np.exp(-1j * om * t)))
    err_I = max(err_I, abs(exact - np.exp(pt - lam_p - lam_m)))
assert err_I < 1e-7
assert abs(np.sum(Wfi * (En[:, None] - En[None, :])) - ERo) < 1e-6
lam0 = ERo * np.sum(wt / om)
err_poi = max(abs(V2[Nint == n, 0].sum() - np.exp(-lam0) * lam0 ** n / factorial(n)) for n in range(8))
dN = Nint[:, None] - Nint[None, :]
err_sk = max(abs(Wfi[dN == m].sum() - np.exp(-lam_p - lam_m) * (lam_p / lam_m) ** (m / 2)
                 * iv(abs(m), 2 * np.sqrt(lam_p * lam_m))) for m in range(-2, 7))
assert err_poi < 1e-7 and err_sk < 1e-6
el_exact, f_o = np.trace(Wfi), np.exp(-lam_p - lam_m)
assert abs(el_exact - f_o * np.prod(iv(0, ERo * wt / (om * np.sinh(beta_o * om / 2))))) < 1e-7
assert el_exact > 1.02 * f_o
print(f"oscillators (hbar=M=1): K=[[1.3,-0.4],[-0.4,1.9]], Q={Qo}, beta={beta_o}")
print(f"mode frequencies {om[0]:.5f} {om[1]:.5f}, weights {wt[0]:.5f} {wt[1]:.5f}")
print(f"2W(T=0) = {lam0:.5f}, lambda+ = {lam_p:.5f}, lambda- = {lam_m:.5f}")
print(f"max error: I(t) {err_I:.1e}, Poisson T=0 {err_poi:.1e}, Skellam {err_sk:.1e}")
print(f"elastic weight exact = {el_exact:.5f}, exp(-2W) = {f_o:.5f}")

# ---------- displacement tensor: isotropic for cubic fcc, not for a tetragonal variant
def displacement_tensor(kxy):
    q1 = 4 * np.pi * ((np.arange(8) + 0.5) / 8 - 0.5)
    q = np.stack(np.meshgrid(q1, q1, q1), -1).reshape(-1, 3)
    D = np.zeros((len(q), 3, 3))
    for R in np.ndindex(3, 3, 3):
        R = 0.5 * (np.array(R) - 1.0)
        if abs(R @ R - 0.5) < 1e-9:
            D += (kxy if R[2] == 0 else 1.0) * (1 - np.cos(q @ R))[:, None, None] * np.outer(R, R) / 0.5
    w2, e = np.linalg.eigh(D)
    F = 1 / (np.sqrt(w2) * np.tanh(np.sqrt(w2) / 2))
    return np.einsum("qaj,qbj,qj->ab", e, e, F) / len(q), F.mean()
Tc, Fc = displacement_tensor(1.0); Tt, Ft = displacement_tensor(2.0)
assert np.max(np.abs(Tc - Fc * np.eye(3))) < 1e-10 and Tt[2, 2] / Tt[0, 0] > 1.05
print(f"<uz^2>/<ux^2>: cubic {Tc[2,2]/Tc[0,0]:.6f}, xy springs doubled (coarse mesh, not converged) {Tt[2,2]/Tt[0,0]:.4f}")

# ---------- model density of states and the two forward algorithms
M_u, T, Q, dE, N, Ec = 50.0, 300.0, 10.0, 0.5, 4096, 60.0
meV = 1e-3 * C.e
h2m, kB = C.hbar ** 2 / (2 * M_u * C.atomic_mass) / meV * 1e20, C.k / meV
integ = lambda f, lo=0.0, hi=Ec: quad(f, lo, hi, epsabs=1e-14, epsrel=1e-11, limit=400)[0]
sa, sb = (lambda E: np.exp(-(E / 20) ** 4)), (lambda E: np.exp(-(E - 30) ** 2 / (2 * 2.5 ** 2)))
ca, cb = 0.7 / integ(lambda E: E * E * sa(E)), 0.3 / integ(lambda E: E * E * sb(E))
g_E2 = lambda E: ca * sa(np.abs(E)) + cb * sb(np.abs(E))
g = lambda E: E * E * g_E2(E)
def P(E, ER, kT):
    z = np.abs(E / kT) < 1e-12
    return ER * g_E2(E) * np.where(z, kT, E / -np.expm1(-np.where(z, 1.0, E / kT)))
E = (np.arange(N) - N // 2) * dE
i0, tj = N // 2, 2 * np.pi * np.fft.fftfreq(N, dE)
Ek = np.arange(-120, 121) * dE
to_t = lambda w: N * np.fft.ifft(np.fft.ifftshift(w))
to_E = lambda I: np.fft.fftshift(np.fft.fft(I)).real / N
def series(ER, kT, nmax):  # bin weights S dE, order by order, by repeated convolution
    kern = P(Ek, ER, kT) * dE
    terms = [np.zeros(N)]; terms[0][i0] = np.exp(-kern.sum())
    for n in range(1, nmax + 1):
        terms.append(np.convolve(terms[-1], kern, "same") / n)
    return np.array(terms)
def p_time(ER, kT):  # coth-cos / sin form on its own positive-energy grid
    e = np.arange(0, 241) * 0.25; w = np.full(241, 0.25); w[0] /= 2
    ecoth = np.concatenate(([2 * kT], e[1:] / np.tanh(e[1:] / (2 * kT))))
    ph = np.outer(tj, e)
    return ER * (np.cos(ph) @ (w * g_E2(e) * ecoth) + 1j * np.sin(ph) @ (w * g_E2(e) * e))
def log_I(w, unwrap=True):
    I = to_t(w); ang = np.angle(I)
    return np.log(np.abs(I)) + 1j * (np.unwrap(ang) if unwrap else ang)
pos = slice(i0 + 1, None); band = slice(i0 + 1, i0 + 121)
dos = lambda w1, ER, kT, s: E[s] * -np.expm1(-E[s] / kT) * w1[s] / (dE * ER)

ER, kT = h2m * Q ** 2, kB * T
W2 = ER * integ(lambda e: g(e) / (e * np.tanh(e / (2 * kT))))
f = np.exp(-W2)
terms = series(ER, kT, 40); S = terms.sum(0)
pt = p_time(ER, kT); S_time = to_E(np.exp(pt - pt[0]))
err_AB = np.max(np.abs(S - S_time))
assert err_AB < 1e-12 and abs(pt[0].real - W2) < 1e-9 and abs(terms[0, i0] - f) < 1e-9
for j in (20, 60, 150):
    re = ER * integ(lambda e: g(e) / (e * np.tanh(e / (2 * kT))) * np.cos(e * tj[j]))
    im = ER * integ(lambda e: g(e) / e * np.sin(e * tj[j]))
    assert abs(pt[j] - re - 1j * im) < 1e-9
idx = lambda e: i0 + int(round(e / dE))
two = 0.5 * f * integ(lambda e: float(P(e, ER, kT) * P(45 - e, ER, kT)), -15.0, 60.0)
assert abs(terms[2, idx(45)] / dE / two - 1) < 1e-7
tail = np.abs(S_time - terms[:4].sum(0)).sum()
assert abs(tail - gammainc(4, W2)) < 1e-10
n_need = next(n for n in range(40) if np.abs(S_time - terms[:n + 1].sum(0)).sum() < 1e-6)
m1 = S @ E; m2 = S @ (E - m1) ** 2; m3 = S @ (E - m1) ** 3
k2q, k3q = ER * integ(lambda e: g(e) * e / np.tanh(e / (2 * kT))), ER * integ(lambda e: g(e) * e * e)
assert abs(S.sum() - 1) < 1e-12 and abs(m1 / ER - 1) < 1e-9
assert abs(m2 / k2q - 1) < 1e-9 and abs(m3 / k3q - 1) < 1e-9
for n in (2, 3, 5):
    assert abs(terms[n, idx(-40)] / terms[n, idx(40)] / np.exp(-40 / kT) - 1) < 1e-10
T_db = 20 / np.log(S_time[idx(20)] / S_time[idx(-20)]) / kB
assert abs(T_db - T) < 1e-6
bohr = C.physical_constants["Bohr radius"][0] * 1e10
Eh = C.physical_constants["Hartree energy"][0] / meV
print(f"model: M = {M_u} u, T = {T} K, Q = {Q} 1/A, dE = {dE} meV, N = {N}")
print(f"g prefactors: band {ca:.5e}, peak {cb:.5e} meV^-3")
print(f"hbar^2/2M = {h2m:.6f} meV A^2, kT = {kT:.4f} meV, dt = {tj[1]:.6f} hbar/meV")
print(f"ER = {ER:.5f} meV = {ER/Eh:.4e} Eh")
print(f"2W/ER = {W2/ER:.6f} 1/meV, 2W = {W2:.6f}, exp(-2W) = {f:.6f}")
print(f"<u_Q^2> = {W2/Q**2:.6f} A^2 = {W2/Q**2/bohr**2:.6f} bohr^2")
lp, lm = ER * integ(lambda e: g(e) / (e * -np.expm1(-e / kT))), ER * integ(lambda e: g(e) / (e * np.expm1(e / kT)))
print(f"lambda+ = {lp:.6f}, lambda- = {lm:.6f}")
print("weights n=0..6: " + " ".join(f"{w:.5f}" for w in terms[:7].sum(1)))
print(f"L1 error, orders 0..3: {tail:.6f}; Poisson tail {gammainc(4, W2):.6f}")
out("orders needed for L1 error below 1e-6", n_need, "", "d")
out("max bin difference convolution vs exponentiation", err_AB, "", ".1e")
for e in (15, 30, 45):
    k = idx(e)
    print(f"S({e} meV) = {S[k]/dE:.4e} 1/meV; shares n=1,2,3,4: "
          + " ".join(f"{terms[n, k]/S[k]:.4f}" for n in range(1, 5)))
print(f"kappa1 = {m1:.5f} meV, kappa2 = {m2:.3f} meV^2, kappa3 = {m3:.2f} meV^3")
out("T from detailed balance at 20 meV", T_db, "K", ".4f")

# ---------- inversion
L = log_I(S); W2_rec = -L[N // 2].real; w1 = to_E(L + W2_rec)
g_rec = dos(w1, ER, kT, pos); err_g = np.max(np.abs(dos(w1, ER, kT, band) - g(E[band])))
assert err_g < 1e-10 and abs(W2_rec - W2) < 1e-9 and abs(g_rec.sum() * dE - 1) < 1e-9
assert np.max(np.abs(dos(to_E(log_I(3.7 * S)), ER, kT, band) - g(E[band]))) < 1e-10
g_nv = dos(S / f, ER, kT, pos); nv = g_nv.sum() * dE
assert abs(nv / np.exp(W2) - 1) < 1e-9
Sb = S.copy(); Sb[i0] += 0.1 * f
norm_b = dos(to_E(log_I(Sb)), ER, kT, pos).sum() * dE
assert abs(norm_b - 1 / (1 + 0.1 * f)) < 1e-9
Rk = np.exp(-Ek ** 2 / 2); S_obs = np.convolve(S, Rk / Rk.sum(), "same")
mask = np.abs(tj) < 4.0; Lr = np.zeros(N, complex)
Lr[mask] = np.log(to_t(S_obs)[mask] / np.exp(-tj[mask] ** 2 / 2))
Lr[mask] -= Lr[int(4.0 / tj[1]) - 1].real
err_res = np.max(np.abs(dos(to_E(Lr), ER, kT, band) - g(E[band])))
assert err_res < 1e-9
print(f"inversion: 2W = {W2_rec:.6f}, int g = {g_rec.sum()*dE:.8f}, max error {err_g:.1e} 1/meV")
for e in (15, 30, 45):
    k = idx(e) - i0 - 1
    print(f"g({e} meV): true {g(float(e)):.5e}, recovered {g_rec[k]:.5e}, naive {g_nv[k]/nv:.5e} 1/meV")
print(f"naive int g = {nv:.5f}, exp(2W) = {np.exp(W2):.5f}")
print(f"mean energy: recovered {g_rec@E[pos]*dE:.4f}, naive {g_nv@E[pos]*dE/nv:.4f} meV")
out("naive weight at and above 40 meV", g_nv[E[pos] >= 40].sum() * dE / nv, "", ".4f")
out("int g with elastic line 10% too large", norm_b, "", ".5f")
out("max error of g, resolution sigma 1 meV, cut |t|<4", err_res, "1/meV", ".1e")

ERh, kTh = h2m * 45 ** 2, kB * 20
Sh, ph_ = series(ERh, kTh, 60).sum(0), p_time(ERh, kTh)
e_un = np.max(np.abs(dos(to_E(log_I(Sh)), ERh, kTh, band) - g(E[band])))
e_pr = np.max(np.abs(dos(to_E(log_I(Sh, False)), ERh, kTh, band) - g(E[band])))
assert np.max(ph_.imag) > np.pi and e_un < 1e-9 and e_pr > 1e-3
print(f"Q=45 1/A, T=20 K: ER = {ERh:.3f} meV, 2W = {ph_[0].real:.4f}, max Im p = {np.max(ph_.imag):.4f}")
print(f"  max error of g: unwrapped {e_un:.1e}, principal log {e_pr:.2e} 1/meV")

rng = np.random.default_rng(1); off = np.arange(N) != i0
for q in (6.0, 10.0, 20.0):
    Sq, pq = series(h2m * q * q, kT, 60).sum(0), p_time(h2m * q * q, kT)
    noise = 1e-8 * rng.standard_normal(N)
    gain = np.std((to_E(log_I(Sq + noise)) - to_E(log_I(Sq)))[off]) / np.std(noise)
    w2q = pq[0].real; pred = np.sqrt(np.mean(np.exp(2 * (w2q - pq.real))))
    assert abs(gain / pred - 1) < 0.05 and abs(gain / np.exp(w2q) - 1) < 0.10  # sampling scatter ~1%
    assert np.min(np.abs(to_t(Sq))) > np.exp(-2 * w2q)
    print(f"noise Q={q:g} 1/A: 2W = {w2q:.4f}, gain {gain:.3f}, predicted {pred:.3f}, exp(2W) {np.exp(w2q):.3f}")

# ---------- iterative stripping by direct convolution
# Each sweep convolves the error with exp*(P) - delta, so the error drifts and spreads
# in energy; the window must hold it for its area to shrink by exp(2W) - 1 per sweep.
def strip(Y, w, orders):
    term, multi = w, np.zeros_like(w)
    for n in range(2, orders + 1):
        term = np.convolve(term, w, "same") / n; multi += term
    return Y - multi
def run_stripping(tm, half_meV, sweeps, orders, start):
    h = int(round(half_meV / dE)); win = slice(i0 - h, i0 + h + 1)
    Y, P1 = tm[1:].sum(0)[win] / tm[0, i0], tm[1][win] / tm[0, i0]
    w, errs = start * P1, []
    for it in range(sweeps):
        w = strip(Y, w, orders); errs.append(w.sum() - P1.sum())
    return errs, np.abs(w - P1).sum(), P1.sum()
t6 = series(h2m * 36, kT, 30)
errs, l1_6, W6 = run_stripping(t6, 500.0, 45, 16, 0.0)
r6 = errs[20] / errs[19]
assert abs(r6 + np.expm1(W6)) < 1e-3 and l1_6 < 1e-9
errs_n, _, _ = run_stripping(t6, 200.0, 21, 16, 0.0)
r6n = errs_n[20] / errs_n[19]
assert abs(r6n) < abs(r6) - 1e-3
K6 = t6[1:].sum(0); drift = K6 @ E / K6.sum(); spread = K6 @ (E - drift) ** 2 / K6.sum()
errs, _, _ = run_stripping(terms, 300.0, 3, 22, 1 + 1e-5)
r10 = errs[2] / errs[1]
assert abs(r10 + np.expm1(W2)) < 1e-3 and abs(r10) > 1
print(f"stripping Q=6, window 500 meV: ratio {r6:.4f}, -(exp(2W)-1) = {-np.expm1(W6):.4f}")
print(f"  L1 error after 45 sweeps {l1_6:.1e}; ratio with window 200 meV {r6n:.4f}")
print(f"  error drift {drift:.3f} meV and variance {spread:.1f} meV^2 per sweep")
print(f"stripping Q=10: ratio {r10:.4f}, -(exp(2W)-1) = {-np.expm1(W2):.4f}")
print(f"ln 2 = {np.log(2):.5f}, threshold Q = {Q*np.sqrt(np.log(2)/W2):.4f} 1/A")
print("finished without a failed check")
```

Printed output:

```
oscillators (hbar=M=1): K=[[1.3,-0.4],[-0.4,1.9]], Q=1.5, beta=2.0
mode frequencies 1.04881 1.44914, weights 0.80000 0.20000
2W(T=0) = 1.01338, lambda+ = 1.14251, lambda- = 0.12913
max error: I(t) 3.7e-14, Poisson T=0 1.9e-16, Skellam 7.2e-16
elastic weight exact = 0.31475, exp(-2W) = 0.28037
<uz^2>/<ux^2>: cubic 1.000000, xy springs doubled (coarse mesh, not converged) 1.1874
model: M = 50.0 u, T = 300.0 K, Q = 10.0 1/A, dE = 0.5 meV, N = 4096
g prefactors: band 2.85617e-04, peak 5.28255e-05 meV^-3
hbar^2/2M = 0.041802 meV A^2, kT = 25.8520 meV, dt = 0.003068 hbar/meV
ER = 4.18016 meV = 1.5362e-04 Eh
2W/ER = 0.291193 1/meV, 2W = 1.217235, exp(-2W) = 0.296048
<u_Q^2> = 0.012172 A^2 = 0.043468 bohr^2
lambda+ = 0.735183, lambda- = 0.482052
weights n=0..6: 0.29605 0.36036 0.21932 0.08899 0.02708 0.00659 0.00134
L1 error, orders 0..3: 0.035283; Poisson tail 0.035283
orders needed for L1 error below 1e-6 = 9
max bin difference convolution vs exponentiation = 5.6e-17
S(15 meV) = 1.5010e-02 1/meV; shares n=1,2,3,4: 0.5847 0.2813 0.1000 0.0268
S(30 meV) = 6.7555e-03 1/meV; shares n=1,2,3,4: 0.4373 0.3362 0.1615 0.0503
S(45 meV) = 1.4231e-03 1/meV; shares n=1,2,3,4: 0.0000 0.4437 0.3585 0.1465
kappa1 = 4.18016 meV, kappa2 = 229.012 meV^2, kappa3 = 2033.47 meV^3
T from detailed balance at 20 meV = 300.0000 K
inversion: 2W = 1.217235, int g = 1.00000000, max error 2.5e-16 1/meV
g(15 meV): true 4.68331e-02, recovered 4.68331e-02, naive 2.37111e-02 1/meV
g(30 meV): true 4.91700e-02, recovered 4.91700e-02, naive 3.32910e-02 1/meV
g(45 meV): true 1.63346e-09, recovered 1.63346e-09, naive 1.26324e-02 1/meV
naive int g = 3.37783, exp(2W) = 3.37783
mean energy: recovered 20.5488, naive 30.8572 meV
naive weight at and above 40 meV = 0.2439
int g with elastic line 10% too large = 0.97125
max error of g, resolution sigma 1 meV, cut |t|<4 = 4.6e-14 1/meV
Q=45 1/A, T=20 K: ER = 84.648 meV, 2W = 5.3613, max Im p = 3.9794
  max error of g: unwrapped 6.1e-16, principal log 4.22e-02 1/meV
noise Q=6 1/A: 2W = 0.4382, gain 1.544, predicted 1.544, exp(2W) 1.550
noise Q=10 1/A: 2W = 1.2172, gain 3.359, predicted 3.355, exp(2W) 3.378
noise Q=20 1/A: 2W = 4.8689, gain 129.986, predicted 129.831, exp(2W) 130.183
stripping Q=6, window 500 meV: ratio -0.5499, -(exp(2W)-1) = -0.5499
  L1 error after 45 sweeps 4.5e-13; ratio with window 200 meV -0.5423
  error drift 4.241 meV and variance 220.8 meV^2 per sweep
stripping Q=10: ratio -2.3779, -(exp(2W)-1) = -2.3778
ln 2 = 0.69315, threshold Q = 7.5462 1/A
finished without a failed check
```
